# Maximum-Overlap Occupations and Aufbau Collapse for a Silicon Defect Excitation: verification in Python

```python
"""
Result under test: a promoted defect determinant is an aufbau solution only
if d = e_p - e_n < 0 in the promoted spin channel. Otherwise energy ordering
returns the electron to n, while maximum-overlap occupations can hold it in p.
For fractional transfer x, the excitation energy is the integral of d(x).
For frozen Hartree-Fock orbitals: excitation = d0-(J-K), new d = d0-2(J-K).

n: occupied Si lone pair; p: empty Si out-of-plane orbital; d0: ground d.
J, K: Coulomb and exchange integrals of n and p. Energies are in hartree
internally. Molecules lie in the yz plane, with z the twofold axis.
The main system is Si(OH)2, a small model of twofold-coordinated Si in SiO2.
"""
from types import SimpleNamespace
import numpy as np
from scipy.linalg import eigh
from scipy.constants import physical_constants, k as boltzmann, e as charge
from pyscf import gto, scf, dft, mcscf

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
FIELD_AU = physical_constants["atomic unit of electric field"][0]
SI_O, O_H, SI_H = 1.65, 0.96, 1.48
ANGLE, SIOH_ANGLE, SIOSI_ANGLE = 100.0, 115.0, 130.0


def molecule(angle=ANGLE, twist=0.0, basis="def2-svp", large=False):
    half, turn = np.radians(angle / 2), np.radians(twist)
    x_axis = np.array([1.0, 0.0, 0.0])
    atoms = [("Si", [0.0, 0.0, 0.0])]
    for side in (1, -1):
        bond = np.array([0.0, side * np.sin(half), np.cos(half)])
        normal = np.array([0.0, side * np.cos(half), -np.sin(half)])
        if side == 1:
            normal = np.cos(turn) * normal + np.sin(turn) * x_axis
        bend = np.radians(SIOSI_ANGLE if large else SIOH_ANGLE)
        outward = -np.cos(bend) * bond + np.sin(bend) * normal
        oxygen = SI_O * bond
        atoms.append(("O", oxygen.tolist()))
        if not large:
            atoms.append(("H", (oxygen + O_H * outward).tolist()))
            continue
        silicon = oxygen + SI_O * outward
        atoms.append(("Si1", silicon.tolist()))
        in_plane = np.cross(x_axis, outward)
        for phase in np.radians([0, 120, 240]):
            radial = np.cos(phase) * in_plane + np.sin(phase) * x_axis
            direction = outward / 3 + np.sqrt(8) / 3 * radial
            atoms.append(("H", (silicon + SI_H * direction).tolist()))
    return gto.M(atom=atoms, basis=basis, verbose=0)


def mean_field(mol, method):
    if method == "HF":
        return scf.UHF(mol)
    mf = dft.UKS(mol)
    mf.xc = method
    mf.small_rho_cutoff = 0
    sizes = {"Si": (40, 110), "O": (30, 110), "H": (20, 50)}
    mf.grids.atom_grid = {mol.atom_symbol(i): sizes[mol.atom_pure_symbol(i)]
                          for i in range(mol.natm)}
    return mf


def extrapolate(focks, errors):
    vectors = np.array([error.ravel() for error in errors])
    norms = np.linalg.norm(vectors, axis=1)
    unit = vectors / norms[:, None]
    solution = np.linalg.lstsq(unit @ unit.T, 1 / norms, rcond=1e-12)[0]
    coefficients = solution / norms
    coefficients /= coefficients.sum()
    return np.einsum("i,isab->sab", coefficients, np.array(focks))


def solve(mf, rule, density, tolerance=3e-5, extra=0.0):
    core, overlap = mf.get_hcore() + extra, mf.get_ovlp()
    values, vectors = eigh(overlap)
    orthogonal = vectors / np.sqrt(values)
    focks, errors, energies = [], [], []
    for _ in range(100):
        potential = mf.get_veff(mf.mol, density)
        energies.append(float(mf.energy_tot(density, core, potential)))
        fock = core + np.asarray(potential)
        error = np.array([orthogonal.T @ (f @ d @ overlap - overlap @ d @ f)
                          @ orthogonal for f, d in zip(fock, density)])
        small = np.max(abs(error)) < tolerance
        focks, errors = (focks + [fock])[-8:], (errors + [error])[-8:]
        trial = fock if small else extrapolate(focks, errors)
        solutions = [eigh(matrix, overlap) for matrix in trial]
        levels = np.array([item[0] for item in solutions])
        orbitals = np.array([item[1] for item in solutions])
        occupations = rule(levels, orbitals)
        new = np.array([(c * f) @ c.T for c, f in zip(orbitals, occupations)])
        if small and np.max(abs(new - density)) < 0.01:
            return SimpleNamespace(energy=energies[-1], energies=energies,
                                   density=density, levels=levels,
                                   orbitals=orbitals, occ=occupations)
        density = new
    raise RuntimeError("self-consistency was not reached")


def aufbau(counts):
    def rule(levels, orbitals):
        occupations = np.zeros_like(levels)
        for spin, count in enumerate(counts):
            occupations[spin, np.argsort(levels[spin])[:count]] = 1
        return occupations
    return rule


def maximum_overlap(reference, overlap, moving=False):
    reference = list(reference)

    def rule(levels, orbitals):
        occupations = np.zeros_like(levels)
        for spin in (0, 1):
            projection = reference[spin].T @ overlap @ orbitals[spin]
            weights = np.sum(projection**2, axis=0)
            chosen = np.argsort(weights)[-reference[spin].shape[1]:]
            occupations[spin, chosen] = 1
            if moving:
                reference[spin] = orbitals[spin][:, chosen].copy()
        return occupations
    return rule


def occupied(state):
    return [state.orbitals[s][:, state.occ[s] > 0.5] for s in (0, 1)]


def make_density(orbital_sets):
    return np.array([c @ c.T for c in orbital_sets])


def promoted_orbitals(ground, count):
    alpha = ground.orbitals[0][:, list(range(count - 1)) + [count]]
    return [alpha, ground.orbitals[1][:, :count]]


def vertical(mol, method, start=None):
    mf = mean_field(mol, method)
    count = mol.nelec[0]
    tolerance = 1e-7 if method == "HF" else 3e-5
    if start is None:
        guess = np.asarray(mf.get_init_guess())
        average = (guess[0] + guess[1]) / 2
        start = np.array([average, average])
    ground = solve(mf, aufbau(mol.nelec), start, tolerance)
    reference = promoted_orbitals(ground, count)
    excited = solve(mf, maximum_overlap(reference, mf.get_ovlp()),
                    make_density(reference), tolerance)
    return SimpleNamespace(mf=mf, ground=ground, excited=excited,
                           reference=reference,
                           gap=excited.energy - ground.energy)


def excited_splitting(result, count):
    overlap, state = result.mf.get_ovlp(), result.excited
    n, p = result.ground.orbitals[0][:, count - 1:count + 1].T
    n_weight = (n @ overlap @ state.orbitals[0])**2
    p_weight = (p @ overlap @ state.orbitals[0])**2
    hole = np.argmax(np.where(state.occ[0] < 0.5, n_weight, -1))
    particle = np.argmax(np.where(state.occ[0] > 0.5, p_weight, -1))
    return state.levels[0, particle] - state.levels[0, hole]


def determinant_overlap(first, second, overlap):
    return abs(np.prod([np.linalg.det(a.T @ overlap @ b)
                        for a, b in zip(occupied(first), occupied(second))]))


def show(label, value, unit="eV", digits=3):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


mol = molecule()
count = mol.nelec[0]
print("Main level: unrestricted PBE/def2-SVP, Si(OH)2")
show("Si-O length", SI_O / 10, "nm")
show("O-H length", O_H / 10, "nm")
show("O-Si-O angle", ANGLE, "deg", 1)
show("Si-O-H angle", SIOH_ANGLE, "deg", 1)

# Compare both occupation rules from identical promoted densities.
results, aufbau_runs = {}, {}
for method in ("PBE", "PBE0", "HF"):
    result = vertical(mol, method)
    results[method] = result
    tolerance = 1e-7 if method == "HF" else 3e-5
    ordinary = solve(result.mf, aufbau(mol.nelec),
                     make_density(result.reference), tolerance)
    aufbau_runs[method] = ordinary
    d0 = result.ground.levels[0, count] - result.ground.levels[0, count - 1]
    d1 = excited_splitting(result, count)
    expected = result.ground if d1 > 0 else result.excited
    assert abs(ordinary.energy - expected.energy) < 1e-5
    assert result.gap > 1 / HARTREE_EV
    show(f"{method} d in ground state", d0 * HARTREE_EV)
    show(f"{method} maximum-overlap excitation", result.gap * HARTREE_EV)
    show(f"{method} d in excited state", d1 * HARTREE_EV)
    show(f"{method} linear estimate of excited d",
         (2 * result.gap - d0) * HARTREE_EV)
    show(f"{method} aufbau endpoint above ground",
         abs(ordinary.energy - result.ground.energy) * HARTREE_EV)

pbe = results["PBE"]
overlap = pbe.mf.get_ovlp()
assert excited_splitting(pbe, count) > 0
for step in range(min(6, len(pbe.excited.energies),
                      len(aufbau_runs["PBE"].energies))):
    held = (pbe.excited.energies[step] - pbe.ground.energy) * HARTREE_EV
    lost = (aufbau_runs["PBE"].energies[step] - pbe.ground.energy) * HARTREE_EV
    print(f"PBE step {step}: overlap {held:.4f} eV, aufbau {lost:.4f} eV")

moving = solve(pbe.mf, maximum_overlap(pbe.reference, overlap, True),
               make_density(pbe.reference))
assert abs(moving.energy - pbe.excited.energy) < 1e-5
show("Moving-reference excitation",
     (moving.energy - pbe.ground.energy) * HARTREE_EV)

# Mirror parity supplies an occupation rule that never uses orbital overlaps.
point = np.array([[0.31, 0.73, -0.42], [-0.31, 0.73, -0.42]])
basis_values = mol.eval_gto("GTOval_sph", point)
odd_basis = basis_values[0] * basis_values[1] < 0


def is_odd(orbitals):
    return (np.sum(orbitals[odd_basis]**2, axis=0)
            > 0.5 * np.sum(orbitals**2, axis=0))


ground_odd = is_odd(pbe.ground.orbitals[0])
assert not ground_odd[count - 1] and ground_odd[count]
odd_count = int(ground_odd[:count].sum())
even_count = count - odd_count


def parity_rule(transfer):
    def rule(levels, orbitals):
        occupations = np.zeros_like(levels)
        for spin in (0, 1):
            odd = is_odd(orbitals[spin])
            even_indices, odd_indices = np.where(~odd)[0], np.where(odd)[0]
            occupations[spin, even_indices[:even_count]] = 1
            occupations[spin, odd_indices[:odd_count]] = 1
            if spin == 0:
                occupations[spin, even_indices[even_count - 1]] = 1 - transfer
                occupations[spin, odd_indices[odd_count]] = transfer
        return occupations
    return rule


parity = solve(pbe.mf, parity_rule(1.0), pbe.ground.density)
assert abs(parity.energy - pbe.excited.energy) < 1e-5
show("Parity-count excitation",
     (parity.energy - pbe.ground.energy) * HARTREE_EV)
nodes, weights = np.polynomial.legendre.leggauss(3)
integral, density = 0.0, pbe.ground.density
for node, weight in zip(nodes, weights):
    state = solve(pbe.mf, parity_rule((node + 1) / 2), density)
    odd = is_odd(state.orbitals[0])
    splitting = (state.levels[0][odd][odd_count]
                 - state.levels[0][~odd][even_count - 1])
    integral += weight / 2 * splitting
    density = state.density
assert abs(integral - pbe.gap) * HARTREE_EV < 0.005
show("Integral of fractional splittings", integral * HARTREE_EV)

# Explicit integrals and a small CI test the frozen-orbital formulas.
hf = results["HF"]
n, p = hf.ground.orbitals[0][:, count - 1:count + 1].T
d0 = hf.ground.levels[0, count] - hf.ground.levels[0, count - 1]
repulsion = mol.intor("int2e").reshape(mol.nao**2, mol.nao**2)
nn, pp, np_pair = [np.outer(a, b).ravel() for a, b in ((n, n), (p, p), (n, p))]
coulomb, exchange = nn @ repulsion @ pp, np_pair @ repulsion @ np_pair
del repulsion
frozen_gap = hf.excited.energies[0] - hf.ground.energy
frozen_density = make_density(hf.reference)
frozen_fock = (hf.mf.get_hcore()
               + np.asarray(hf.mf.get_veff(mol, frozen_density))[0])
frozen_splitting = p @ frozen_fock @ p - n @ frozen_fock @ n
assert abs(frozen_gap - (d0 - coulomb + exchange)) < 2e-6
assert abs(frozen_splitting - (d0 - 2 * (coulomb - exchange))) < 2e-6
assert (frozen_splitting < 0) == (excited_splitting(hf, count) < 0)
rhf = scf.RHF(mol)
rhf.conv_tol, rhf.conv_tol_grad = 1e-12, 1e-7
rhf.kernel()
small_ci = mcscf.CASCI(rhf, 2, 2)
small_ci.canonicalization = False
small_ci.fcisolver.nroots = 4
roots = np.asarray(small_ci.kernel()[0])
for energy in (d0 - coulomb, d0 - coulomb + 2 * exchange):
    assert np.min(abs(roots - hf.ground.energy - energy)) < 3e-6
show("HF Coulomb integral J", coulomb * HARTREE_EV)
show("HF exchange integral K", exchange * HARTREE_EV)
show("HF frozen-orbital excitation", frozen_gap * HARTREE_EV)
show("HF frozen-orbital d after promotion", frozen_splitting * HARTREE_EV)

# Spin correction uses a separately relaxed triplet.
triplet_start = make_density([pbe.ground.orbitals[0][:, :count + 1],
                              pbe.ground.orbitals[1][:, :count - 1]])
triplet = solve(pbe.mf, aufbau((count + 1, count - 1)), triplet_start)
alpha, beta = occupied(pbe.excited)
spin_square = count - np.sum((alpha.T @ overlap @ beta)**2)
assert 0.9 < spin_square < 1.15
triplet_gap = triplet.energy - pbe.ground.energy
singlet_gap = 2 * pbe.gap - triplet_gap
show("PBE mixed-determinant spin square", spin_square, "hbar^2")
show("PBE triplet excitation", triplet_gap * HARTREE_EV)
show("PBE spin-corrected singlet excitation", singlet_gap * HARTREE_EV)

# A twisted molecule has no mirror symmetry protecting the excited solution.
twist = 40.0
twisted = vertical(molecule(twist=twist), "PBE", pbe.ground.density)
twisted_overlap = determinant_overlap(twisted.ground, twisted.excited,
                                      twisted.mf.get_ovlp())
assert twisted.gap * HARTREE_EV > 1 and twisted_overlap < 0.5
show("Twist of one OH group", twist, "deg", 1)
show("Twisted-molecule excitation", twisted.gap * HARTREE_EV)
show("Twisted ground-excited determinant overlap", twisted_overlap, "", 5)

# Size basis, quadrature and cluster effects on the mixed excitation.
diffuse = vertical(molecule(basis="def2-svpd"), "PBE")
large_basis = {"Si": "def2-svp", "O": "def2-svp",
               "Si1": "6-31g", "H": "6-31g"}
large = vertical(molecule(basis=large_basis, large=True), "PBE")
fine = dft.UKS(mol)
fine.xc, fine.grids.level, fine.small_rho_cutoff = "PBE", 3, 0
fine_gap = (fine.energy_tot(pbe.excited.density)
            - fine.energy_tot(pbe.ground.density))
assert abs(fine_gap - pbe.gap) * HARTREE_EV < 0.05
show("Shift from diffuse basis", (diffuse.gap - pbe.gap) * HARTREE_EV)
show("Shift from finer quadrature", (fine_gap - pbe.gap) * HARTREE_EV, digits=4)
show("Shift in Si(OSiH3)2, outer 6-31G", (large.gap - pbe.gap) * HARTREE_EV)

# Central differences size the effects of one rigid bending coordinate.
step_degrees, temperature = 5.0, 300.0
step = np.radians(step_degrees)
plus, minus = [vertical(molecule(angle=ANGLE + sign * step_degrees), "PBE",
                       pbe.ground.density) for sign in (1, -1)]
slope = (plus.gap - minus.gap) / (2 * step)
curvature = (plus.ground.energy + minus.ground.energy
             - 2 * pbe.ground.energy) / step**2
assert curvature > 0
thermal_energy = boltzmann * temperature / charge / HARTREE_EV
angle_spread = np.sqrt(thermal_energy / curvature)
show("Excitation shift for +5 deg bend", (plus.gap - pbe.gap) * HARTREE_EV)
show("Excitation shift for -5 deg bend", (minus.gap - pbe.gap) * HARTREE_EV)
show("Classical bend spread at 300 K", np.degrees(angle_spread), "deg", 2)
show("Bend broadening at 300 K", abs(slope) * angle_spread * HARTREE_EV)
show("Linear-model bend relaxation", slope**2 / (2 * curvature) * HARTREE_EV)

# Test the linear Stark formula by reversing an explicit local field.
field_mv_cm = 10.0
field = field_mv_cm * 1e8 / FIELD_AU
z_matrix = mol.intor("int1e_r")[2]
position_change = np.sum((pbe.excited.density - pbe.ground.density) * z_matrix)
field_gaps = []
for sign in (1, -1):
    perturbation = sign * field * z_matrix
    ground = solve(pbe.mf, aufbau(mol.nelec), pbe.ground.density,
                   extra=perturbation)
    rule = maximum_overlap(occupied(pbe.excited), overlap)
    excited = solve(pbe.mf, rule, pbe.excited.density, extra=perturbation)
    field_gaps.append(excited.energy - ground.energy)
direct_shift = (field_gaps[0] - field_gaps[1]) / 2
assert abs(direct_shift - field * position_change) < 1e-5
show("Local field along z", field_mv_cm, "MV/cm", 1)
show("Linear Stark shift magnitude", abs(direct_shift) * HARTREE_EV, digits=4)
print("all good")
```

Output:

```
Main level: unrestricted PBE/def2-SVP, Si(OH)2
Si-O length: 0.165 nm
O-H length: 0.096 nm
O-Si-O angle: 100.0 deg
Si-O-H angle: 115.0 deg
PBE d in ground state: 3.791 eV
PBE maximum-overlap excitation: 3.622 eV
PBE d in excited state: 3.435 eV
PBE linear estimate of excited d: 3.453 eV
PBE aufbau endpoint above ground: 0.000 eV
PBE0 d in ground state: 5.811 eV
PBE0 maximum-overlap excitation: 3.747 eV
PBE0 d in excited state: 1.691 eV
PBE0 linear estimate of excited d: 1.683 eV
PBE0 aufbau endpoint above ground: 0.000 eV
HF d in ground state: 11.768 eV
HF maximum-overlap excitation: 3.979 eV
HF d in excited state: -3.626 eV
HF linear estimate of excited d: -3.811 eV
HF aufbau endpoint above ground: 3.979 eV
PBE step 0: overlap 3.7814 eV, aufbau 3.7814 eV
PBE step 1: overlap 3.6787 eV, aufbau 0.2836 eV
PBE step 2: overlap 3.6478 eV, aufbau 0.0626 eV
PBE step 3: overlap 3.6248 eV, aufbau 0.0302 eV
PBE step 4: overlap 3.6220 eV, aufbau 0.0159 eV
PBE step 5: overlap 3.6220 eV, aufbau 0.0045 eV
Moving-reference excitation: 3.622 eV
Parity-count excitation: 3.622 eV
Integral of fractional splittings: 3.622 eV
HF Coulomb integral J: 8.639 eV
HF exchange integral K: 1.408 eV
HF frozen-orbital excitation: 4.537 eV
HF frozen-orbital d after promotion: -2.694 eV
PBE mixed-determinant spin square: 1.004 hbar^2
PBE triplet excitation: 3.058 eV
PBE spin-corrected singlet excitation: 4.186 eV
Twist of one OH group: 40.0 deg
Twisted-molecule excitation: 3.455 eV
Twisted ground-excited determinant overlap: 0.00212
Shift from diffuse basis: -0.086 eV
Shift from finer quadrature: -0.0001 eV
Shift in Si(OSiH3)2, outer 6-31G: -0.071 eV
Excitation shift for +5 deg bend: -0.101 eV
Excitation shift for -5 deg bend: 0.093 eV
Classical bend spread at 300 K: 3.42 deg
Bend broadening at 300 K: 0.066 eV
Linear-model bend relaxation: 0.085 eV
Local field along z: 10.0 MV/cm
Linear Stark shift magnitude: 0.0111 eV
all good
```
